# Exchange energy of an electron gas in a spheroidal valley: a program that tests the result

```python
"""Exchange energy of one spheroidal valley relative to a spherical valley.

Result under test, for r = mt/ml < 1 and equal density per valley:
    phi(r) = r^(1/6) * arcsin(sqrt(1-r)) / sqrt(1-r)
    exchange per electron = -(3/(4 pi)) * C * kF * phi(r)
mt, ml : transverse and longitudinal masses (units of the electron mass)
C      : e^2/(4 pi eps0 eps) in eV nm, eps the host dielectric constant
kF     : (3 pi^2 n_valley)^(1/3), radius of the sphere of equal volume, 1/nm
Both spins are equally filled. Energies are in eV inside the program.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, spherical_jn
from scipy.stats import qmc


def phi(r):
    root = np.sqrt(1 - r)
    return r**(1/6) * np.arcsin(root) / root


def semi_axes(r):
    """Semi-axes of the spheroid in units of kF."""
    return np.array([r**(1/6), r**(1/6), r**(-1/3)])


def unit_vectors(u, v):
    z = 2*u - 1
    s = np.sqrt(1 - z*z)
    return np.column_stack((s*np.cos(2*np.pi*v), s*np.sin(2*np.pi*v), z))


def exit_distance(points, directions, axes):
    """Distance from a point inside the spheroid to its surface."""
    a = np.sum((directions/axes)**2, axis=1)
    b = np.sum(points*directions/axes**2, axis=1)
    c = np.sum((points/axes)**2, axis=1) - 1
    return (-b + np.sqrt(np.maximum(b*b - a*c, 0))) / a


sobol = qmc.Sobol(5, scramble=True, seed=7).random_base2(18)
ball = sobol[:, :1]**(1/3) * unit_vectors(sobol[:, 1], sobol[:, 2])
rays = unit_vectors(sobol[:, 3], sobol[:, 4])


def pair_average_rays(r, kappa=0.0):
    """Mean of 1/(|k-k'|^2+kappa^2) in the true spheroid, kF = 1.
    Spherical coordinates about k remove the singularity."""
    axes = semi_axes(r)
    length = exit_distance(ball*axes, rays, axes)
    if kappa > 0:
        length = length - kappa*np.arctan(length/kappa)
    return 4*np.pi*np.mean(length) / (4*np.pi/3*np.prod(axes))


# Main result: true spheroid, no rescaling of pairs, against the formula.
sphere_average = pair_average_rays(1.0)
assert abs(sphere_average/2.25 - 1) < 1e-3       # sampling error
for ratio in (0.05, 0.2, 0.6):
    assert abs(pair_average_rays(ratio)/2.25/phi(ratio) - 1) < 1e-3

# Spherical prefactor from the real-space exchange hole.
x = np.linspace(1e-6, 400, 400001)
hole_integral = simpson(x*(3*spherical_jn(1, x)/x)**2, x=x)
# per electron: -(1/2) C (n/2) 4 pi hole_integral/kF^2, n = kF^3/(3 pi^2)
prefactor = 0.5*0.5*4*np.pi*hole_integral/(3*np.pi**2)
assert abs(prefactor/(3/(4*np.pi)) - 1) < 1e-4   # cut-off tail

# Weak anisotropy: no linear term, quadratic coefficient -1/45.
t, u = sp.symbols('t u', positive=True)
asin_part = sp.series(sp.asin(t), t, 0, 8).removeO()/t
power_part = sp.series((1 - t**2)**sp.Rational(1, 6), t, 0, 8).removeO()
expansion = sp.expand(asin_part*power_part)
assert expansion.coeff(t, 2) == 0
assert expansion.coeff(t, 4) == -sp.Rational(1, 45)

# The inequality behind phi < 1, and the fall of phi with anisotropy.
slope = sp.diff(u - 3*sp.sin(u)/(2 + sp.cos(u)), u)
claimed = (1 - sp.cos(u))**2/(2 + sp.cos(u))**2
for value in (0.3, 1.1, 2.0, 3.0):
    assert abs(float((slope - claimed).subs(u, value))) < 1e-12


def angular_average(r):
    return quad(lambda m: 1/(r**(1/3)*(1 - m*m) + r**(-2/3)*m*m), 0, 1)[0]


averages = np.array([angular_average(r) for r in np.linspace(0.02, 1, 50)])
assert np.all(np.diff(averages) > 0) and abs(averages[-1] - 1) < 1e-12

# Same factor for a thermal (Gaussian) occupation: Laplace transform.
for ratio in (0.05, 0.2, 0.6):
    variances = semi_axes(ratio)**2
    gauss = quad(lambda s: np.prod(1/np.sqrt(1 + 4*s*variances)), 0, np.inf)[0]
    round_gauss = quad(lambda s: (1 + 4*s)**-1.5, 0, np.inf)[0]
    assert abs(gauss/round_gauss/phi(ratio) - 1) < 1e-6

# ---------------- worked example: heavily doped n-type silicon -------------
mt, ml, eps, valleys = 0.19, 0.92, 11.7, 6       # rough typical values
density_cm3, temperature = 1e20, 300.0
lattice_nm, valley_position = 0.543, 0.85        # position in 2 pi/a
alpha = 0.5                                      # nonparabolicity, 1/eV
r = mt/ml
md = (mt*mt*ml)**(1/3)
n = density_cm3*1e-21                            # 1/nm^3
nv = n/valleys
C = const.e/(4*np.pi*const.epsilon_0*eps)*1e9
h2m = const.hbar**2/(2*const.m_e*const.e)*1e18   # eV nm^2
kF = (3*np.pi**2*nv)**(1/3)
EF = h2m*kF**2/md
kT = const.k*temperature/const.e
ex_sphere = -3/(4*np.pi)*C*kF
ex_valley = ex_sphere*phi(r)
direct = -np.pi*C*nv*pair_average_rays(r)/kF**2
assert abs(direct/ex_valley - 1) < 1e-3
assert abs(phi(r) - 0.95) < 0.005

# Finite temperature: real-space integral against an integral over eta.
eta_zero = EF/kT
k = np.linspace(0, np.sqrt(eta_zero + 45), 1501)
eta = brentq(lambda e: simpson(k*k*expit(e - k*k), x=k) - eta_zero**1.5/3,
             -20, eta_zero + 5)
distance = np.linspace(0, 40, 2001)
amplitude = np.sin(np.outer(distance, k)) @ (k*expit(eta - k*k))*(k[1] - k[0])
integrand = np.zeros_like(distance)
integrand[1:] = amplitude[1:]**2/distance[1:]
thermal = 2*simpson(integrand, x=distance)
eta_grid = np.linspace(eta - 40, eta, 1601)
line = expit(eta_grid[:, None] - k[None, :]**2)
line_integral = np.trapezoid(line, k, axis=1) if hasattr(np, 'trapezoid') \
    else np.trapz(line, k, axis=1)
thermal_check = simpson(line_integral**2, x=eta_grid)
assert abs(thermal/thermal_check - 1) < 1e-4
thermal_ratio = thermal/(eta_zero**2/2)

# Static Thomas-Fermi screening by all valleys, zero temperature.
# A constant kappa is justified only for wave vectors well below kF, which
# is not the case here. With the static Lindhard response the spheroid/sphere
# ratio is about 1.01, so the 5% reduction holds for bare exchange only.
kappa = np.sqrt(4*np.pi*C*1.5*n/EF)
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1)/2, weights/2


def pair_average_overlap(ratio, screening):
    q, m = nodes[:, None], nodes[None, :]
    shape = ratio**(1/3)*(1 - m*m) + ratio**(-2/3)*m*m
    overlap = 1 - 1.5*q + 0.5*q**3
    value = 24*q*q*overlap/(4*q*q*shape + screening**2)
    return weights @ value @ weights


screened = pair_average_overlap(r, kappa/kF)
assert abs(screened/pair_average_rays(r, kappa/kF) - 1) < 2e-3
screened_fraction = screened/pair_average_overlap(r, 0.0)
screened_phi = screened/pair_average_overlap(1.0, kappa/kF)

# Exchange self-energy at the surface, and the deformation it drives.
axes = semi_axes(r)


def surface_energy(point, shape_axes):
    length = exit_distance(np.tile(point, (len(rays), 1)), rays, shape_axes)
    return -C*kF/(2*np.pi**2)*4*np.pi*np.mean(length)


round_surface = surface_energy(np.array([0, 0, 1.0]), np.ones(3))
assert abs(round_surface/(-C*kF/np.pi) - 1) < 2e-3
sigma_pole = surface_energy(np.array([0, 0, axes[2]]), axes)
sigma_equator = surface_energy(np.array([axes[0], 0, 0]), axes)
assert sigma_equator < sigma_pole


def kinetic(s):
    return h2m*kF**2/5*(2*s**(1/3)/mt + s**(-2/3)/ml)


trial = ball*semi_axes(0.5)*kF
sampled = h2m*np.mean((trial[:, 0]**2 + trial[:, 1]**2)/mt + trial[:, 2]**2/ml)
assert abs(sampled/kinetic(0.5) - 1) < 1e-3
best = minimize_scalar(lambda s: kinetic(s) + ex_sphere*phi(s),
                       bounds=(0.05, 0.98), method='bounded',
                       options={'xatol': 1e-9})
gain = kinetic(r) + ex_valley - best.fun
assert r < best.x < 1 and gain > 0

# Intervalley exchange: unit overlap, shortest transfer modulo the lattice.
# These are not realistic contributions: crystal symmetry makes the overlap
# of opposite valley centres vanish at this transfer, and side-valley overlaps
# are well below one. Each side valley has two equally short transfers; one
# is counted.
reciprocal = [np.array(g) for g in itertools.product(range(-3, 4), repeat=3)
              if len({c % 2 for c in g}) == 1]


def shortest(delta):
    return min(np.linalg.norm(delta + g) for g in reciprocal)*2*np.pi/lattice_nm


p = valley_position
K_opposite = shortest(np.array([2*p, 0, 0]))
K_side = shortest(np.array([p, -p, 0]))
inter_opposite = -0.5*(nv/2)*4*np.pi*C/K_opposite**2
inter_side = -4*0.5*(nv/2)*4*np.pi*C/K_side**2

# Random donors: rms screened potential, semiclassical.
variance = n*quad(lambda d: 4*np.pi*(C*np.exp(-kappa*d))**2, 0, np.inf)[0]
donor_rms = np.sqrt(variance)
bohr = const.physical_constants['Bohr radius'][0]*1e9*eps/md

print("INPUTS (rough typical silicon values)")
print(f"transverse mass mt = {mt:.2f} electron masses")
print(f"longitudinal mass ml = {ml:.2f} electron masses")
print(f"dielectric constant = {eps:.1f}; valleys = {valleys}")
print(f"electron density = {density_cm3:.1e} cm^-3")
print(f"temperature of use = {temperature:.0f} K")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"valley position = {valley_position:.2f} x 2pi/a")
print(f"nonparabolicity = {alpha:.1f} 1/eV")
print("REDUCTION FACTOR")
print(f"r = mt/ml = {r:.4f}")
print(f"r^(1/6) = {r**(1/6):.4f}")
print(f"sqrt(1-r) = {np.sqrt(1-r):.4f}")
print(f"arcsin(sqrt(1-r)) = {np.arcsin(np.sqrt(1-r)):.4f} rad")
print(f"phi(r), formula = {phi(r):.4f}")
print(f"phi(r), rays in true spheroid = {pair_average_rays(r)/2.25:.4f}")
print(f"quadratic estimate 1-(1-r)^2/45 = {1-(1-r)**2/45:.4f}")
for ratio in (0.01, 0.05, 0.1, 0.5, 0.8):
    print(f"phi({ratio:.2f}) = {phi(ratio):.4f}")
print("SILICON EXAMPLE")
print(f"density per valley = {density_cm3/valleys:.3e} cm^-3")
print(f"density-of-states mass per valley = {md:.4f} electron masses")
print(f"C = e^2/(4 pi eps0 eps) = {C:.4f} eV nm")
print(f"kF of equal sphere = {kF:.4f} 1/nm")
print(f"semi-axes kt, kl = {axes[0]*kF:.4f}, {axes[2]*kF:.4f} 1/nm")
print(f"Fermi energy = {EF*1e3:.2f} meV")
print(f"exchange per electron, sphere = {ex_sphere*1e3:.2f} meV")
print(f"exchange per electron, spheroid = {ex_valley*1e3:.2f} meV")
print(f"loss of binding by anisotropy = {(ex_valley-ex_sphere)*1e3:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"kT = {kT*1e3:.2f} meV; EF/kT = {eta_zero:.2f}")
print(f"exchange at 300 K / exchange at 0 K = {thermal_ratio:.3f}")
print(f"Thomas-Fermi wave number = {kappa:.3f} 1/nm")
print(f"screened / bare (spheroid, constant kappa) = {screened_fraction:.3f}")
print(f"spheroid / sphere ratio, both with constant kappa = {screened_phi:.4f}")
print(f"surface self-energy, pole = {sigma_pole*1e3:.2f} meV")
print(f"surface self-energy, equator = {sigma_equator*1e3:.2f} meV")
print(f"relaxed shape ratio kt^2/kl^2 = {best.x:.4f}")
print(f"phi at relaxed shape = {phi(best.x):.4f}")
print(f"energy gained by relaxation = {gain*1e3:.3f} meV per electron")
print(f"transfer to opposite valley = {K_opposite:.2f} 1/nm")
print(f"transfer to side valleys = {K_side:.2f} 1/nm")
print(f"unit-overlap exchange, opposite valley = {inter_opposite*1e3:.3f} meV")
print(f"unit-overlap exchange, four side valleys = {inter_side*1e3:.3f} meV")
print(f"same, side valleys with eps = 1: {inter_side*eps*1e3:.2f} meV")
print(f"nonparabolicity x EF = {alpha*EF:.3f}")
print(f"rms donor potential, semiclassical = {donor_rms*1e3:.1f} meV")
print(f"effective Bohr radius x n^(1/3) = {bohr*n**(1/3):.2f}")
print("done: every assertion held")
```

Output:

```
INPUTS (rough typical silicon values)
transverse mass mt = 0.19 electron masses
longitudinal mass ml = 0.92 electron masses
dielectric constant = 11.7; valleys = 6
electron density = 1.0e+20 cm^-3
temperature of use = 300 K
lattice constant = 0.543 nm
valley position = 0.85 x 2pi/a
nonparabolicity = 0.5 1/eV
REDUCTION FACTOR
r = mt/ml = 0.2065
r^(1/6) = 0.7688
sqrt(1-r) = 0.8908
arcsin(sqrt(1-r)) = 1.0990 rad
phi(r), formula = 0.9486
phi(r), rays in true spheroid = 0.9486
quadratic estimate 1-(1-r)^2/45 = 0.9860
phi(0.01) = 0.6860
phi(0.05) = 0.8377
phi(0.10) = 0.8970
phi(0.50) = 0.9895
phi(0.80) = 0.9989
SILICON EXAMPLE
density per valley = 1.667e+19 cm^-3
density-of-states mass per valley = 0.3214 electron masses
C = e^2/(4 pi eps0 eps) = 0.1231 eV nm
kF of equal sphere = 0.7902 1/nm
semi-axes kt, kl = 0.6076, 1.3369 1/nm
Fermi energy = 74.02 meV
exchange per electron, sphere = -23.22 meV
exchange per electron, spheroid = -22.02 meV
loss of binding by anisotropy = 1.19 meV
NEGLECTED EFFECTS
kT = 25.85 meV; EF/kT = 2.86
exchange at 300 K / exchange at 0 K = 0.725
Thomas-Fermi wave number = 1.770 1/nm
screened / bare (spheroid, constant kappa) = 0.073
spheroid / sphere ratio, both with constant kappa = 0.9581
surface self-energy, pole = -21.50 meV
surface self-energy, equator = -32.73 meV
relaxed shape ratio kt^2/kl^2 = 0.2369
phi at relaxed shape = 0.9567
energy gained by relaxation = 0.097 meV per electron
transfer to opposite valley = 3.47 1/nm
transfer to side valleys = 11.83 1/nm
unit-overlap exchange, opposite valley = -0.535 meV
unit-overlap exchange, four side valleys = -0.184 meV
same, side valleys with eps = 1: -2.16 meV
nonparabolicity x EF = 0.037
rms donor potential, semiclassical = 73.3 meV
effective Bohr radius x n^(1/3) = 0.89
done: every assertion held
```
